**Two decay rates of an overflow rinse tank with a stagnant pocket**

A flushed volume V1 with overflow Q exchanges a flow q with a stagnant volume V2. With a = Q/V1, b = q/V1 and s = q/V2, the outlet concentration decays at the two rates ½[a+b+s ± √((a+b+s)² − 4as)], and the smaller one governs the late tail. The program asserts the rates, amplitudes, ordering and flow sensitivities against numerical diagonalization and finite differences for 400 random tanks, and the slow-exchange bounds for those among them with q/V2 < Q/V1. It also compares the worked example with direct time integration, and asserts that a very small pocket has a tail set by flushing even though q ≪ Q. For V1 = 30 L, V2 = 4 L, Q = 40 L/min and q = 0.8 L/min, the rates are 1.365 and 0.195 per minute. A thousandfold reduction from a uniform start takes 16.8 min, against 5.9 min for a well-mixed tank of the same total volume. The output also sizes imperfect mixing, wafer-layer diffusion, feed and adsorbed chloride, and buoyancy, using rough inputs.

## Check in Python

```python
# Overflow rinse tank with a stagnant pocket.
# Result under test: the outlet concentration is a sum of two exponentials
# with rates [a+b+s +- sqrt((a+b+s)^2 - 4as)]/2; the smaller rate governs the
# late tail and tends to q/V2 when q << Q and q/V2 << Q/V1.
# V1, V2: flushed and stagnant volumes (L); Q: overflow, q: exchange (L/min)
# a = Q/V1, b = q/V1, s = q/V2 (1/min); c1, c2: zone concentrations.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq


def formula_rates(V1, V2, Q, q):
    a, b, s = Q / V1, q / V1, q / V2
    total = a + b + s
    fast = 0.5 * (total + np.sqrt((a + b - s)**2 + 4 * b * s))
    return fast, a * s / fast      # product of roots avoids cancellation


def formula_amplitudes(V1, V2, Q, q, start):
    fast, slow = formula_rates(V1, V2, Q, q)
    a, b = Q / V1, q / V1
    tail = ((fast - a - b) * start[0] + b * start[1]) / (fast - slow)
    return start[0] - tail, tail


def q_flow_sensitivity(V1, V2, Q, q):
    """Formula for d ln(slow rate) / d ln(Q)."""
    slow = formula_rates(V1, V2, Q, q)[1]
    ratio = 1 - slow * V2 / q
    return Q * ratio**2 / (Q * ratio**2 + q * (1 - ratio)**2)


def numeric_modes(V1, V2, Q, q, start=(1.0, 1.0)):
    """Rates and outlet amplitudes by diagonalizing the balances."""
    root_v = np.sqrt([V1, V2])
    flows = np.array([[Q + q, -q], [-q, q]])
    rates, modes = np.linalg.eigh(flows / np.outer(root_v, root_v))
    weights = modes.T @ (root_v * np.array(start))
    amps = modes[0] * weights / root_v[0]
    return rates[1], rates[0], amps[1], amps[0]


def tank_matrix(V1, V2, Q, q):
    return np.array([[-(Q + q) / V1, q / V1], [q / V2, -q / V2]])


def time_to_target(matrix, start, target, outlet=0):
    start = np.array(start, dtype=float)
    return brentq(lambda t: (expm(matrix * t) @ start)[outlet] - target,
                  0.0, 100.0, xtol=1e-11)


# Random tanks: rates, ordering, amplitudes, bounds and sensitivities
rng = np.random.default_rng(7)
bounded_cases = 0
for _ in range(400):
    tank = 10**rng.uniform(-0.5, 0.5, 4)
    tank[3] *= 10**rng.uniform(-1, 1)
    V1, V2, Q, q = tank
    a, b, s = Q / V1, q / V1, q / V2
    start = [(1, 0), (0, 1), tuple(rng.uniform(0, 1, 2))][rng.integers(3)]
    fast_n, slow_n, amp_fast_n, amp_slow_n = numeric_modes(*tank, start)
    assert np.allclose(formula_rates(*tank), (fast_n, slow_n), rtol=1e-10)
    assert np.allclose(formula_amplitudes(*tank, start),
                       (amp_fast_n, amp_slow_n), rtol=1e-8, atol=1e-11)
    assert amp_slow_n > 0
    between = [a, s, a + b, Q / (V1 + V2)]
    assert 0 < slow_n < min(between) and fast_n > max(between)
    if s < a:
        bounded_cases += 1
        assert s * (a - s) / (a + b - s) < slow_n < s * a / (a + b)
    h = 1e-4
    slopes = []
    for k in (2, 3):
        up, down = tank.copy(), tank.copy()
        up[k] *= np.exp(h)
        down[k] *= np.exp(-h)
        slopes.append(np.log(numeric_modes(*up)[1]
                             / numeric_modes(*down)[1]) / (2 * h))
    share = q_flow_sensitivity(*tank)
    assert np.allclose(slopes, (share, 1 - share), atol=1e-6)
assert bounded_cases > 50

# Slow-exchange limit: corrections must shrink in proportion to q/Q
for eps in (1e-3, 1e-4):
    V1, V2, Q = 30.0, 4.0, 40.0
    q = eps * Q
    _, slow_n, _, tail_n = numeric_modes(V1, V2, Q, q)
    assert abs((1 - slow_n * V2 / q) / eps - 1) < 20 * eps
    assert abs(tail_n / eps - 1) < 20 * eps
    assert abs(q_flow_sensitivity(V1, V2, Q, q) / eps - 1) < 30 * eps

# Very small pocket: q << Q, yet the tail follows flushing, not exchange
tiny = (30.0, 0.003, 40.0, 0.4)
tiny_slow = numeric_modes(*tiny)[1]
assert abs(tiny_slow / (tiny[2] / tiny[0]) - 1) < 1e-3
assert tiny_slow < 0.02 * tiny[3] / tiny[1]

# Worked example, rough typical values for a 300 mm wafer bath
V1, V2, Q, q = 30.0, 4.0, 40.0, 0.8
tank = (V1, V2, Q, q)
a, b, s = Q / V1, q / V1, q / V2
target = 1e-3
fast, slow = formula_rates(*tank)
amp_fast, amp_slow = formula_amplitudes(*tank, (1, 1))
crossover = np.log(amp_fast / amp_slow) / (fast - slow)
tail_time = np.log(amp_slow / target) / slow
matrix = tank_matrix(*tank)

# Direct time integration of the two solute balances
def balances(t, c):
    exchange = q * (c[1] - c[0])
    return [(-Q * c[0] + exchange) / V1, -exchange / V2]


run = solve_ivp(balances, (0, 30), [1.0, 1.0], method="DOP853",
                rtol=1e-11, atol=1e-15, dense_output=True)
assert run.success
times = np.array([0.5, 1, 2, 5, 10, 15, 20])
outlet = run.sol(times)[0]
predicted = amp_fast * np.exp(-fast * times) + amp_slow * np.exp(-slow * times)
assert np.allclose(outlet, predicted, rtol=1e-7)
late = run.sol([20, 30])
assert abs(np.log(late[0, 0] / late[0, 1]) / 10 / slow - 1) < 1e-6
tail_ratio = 1 - slow / s
assert abs(late[0, 1] / late[1, 1] / tail_ratio - 1) < 1e-6
at_cross = run.sol(crossover)
assert abs(at_cross[0] / (2 * amp_slow * np.exp(-slow * crossover)) - 1) < 1e-7
apparent = -balances(0, at_cross)[0] / at_cross[0]
assert abs(apparent / (0.5 * (fast + slow)) - 1) < 1e-7

full_time = time_to_target(matrix, (1, 1), target)
assert abs(full_time / tail_time - 1) < 1e-5
clean_time = time_to_target(matrix, (1, 0), target)
clean_tail = formula_amplitudes(*tank, (1, 0))[1]
ideal_time = (V1 + V2) / Q * np.log(1 / target)
double_Q = time_to_target(tank_matrix(V1, V2, 2 * Q, q), (1, 1), target)
double_q = time_to_target(tank_matrix(V1, V2, Q, 2 * q), (1, 1), target)
double_both = time_to_target(tank_matrix(V1, V2, 2 * Q, 2 * q), (1, 1), target)
assert abs(double_both / full_time - 0.5) < 1e-8
slow_2Q = numeric_modes(V1, V2, 2 * Q, q)[1]
slow_2q = numeric_modes(V1, V2, Q, 2 * q)[1]

# Neglected mixing: five flushed cells in series, each with its own pocket
cells = 5
series = np.zeros((2 * cells, 2 * cells))
for i in range(cells):
    j = i + cells
    series[i, i] = -(cells * Q + q) / V1
    series[i, j] = q / V1
    series[j, i], series[j, j] = q / V2, -q / V2
    if i:
        series[i, i - 1] = cells * Q / V1
series_time = time_to_target(series, np.ones(2 * cells), target, cells - 1)

# Neglected mixing inside the pocket: two layers, exchanged by slow eddies
pocket_depth, eddy_speed = 0.05, 1e-3             # m, m/s
turnover = 60 * eddy_speed / pocket_depth         # 1/min
inner = turnover * V2 / 2                         # L/min
half = V2 / 2
layered = np.array([[-(Q + q) / V1, q / V1, 0],
                    [q / half, -(q + inner) / half, inner / half],
                    [0, inner / half, -inner / half]])
layered_slow = np.min(-np.linalg.eigvals(layered).real)
layered_time = time_to_target(layered, (1, 1, 1), target)

# Chemical load and other neglected effects
wafers, radius, film, acid = 50, 0.15, 15e-6, 0.024   # -, m, m, mol/L
area = wafers * 2 * np.pi * radius**2                # m^2
carryover = area * film * 1000                       # L
c_start = carryover * acid / (V1 + V2)               # mol/L
c_target = target * c_start
diffusivity, layer = 3e-9, 0.8e-3                    # m^2/s, m
film_rate = 60 * np.pi**2 * diffusivity / (4 * layer**2)
still_rate = 60 * np.pi**2 * diffusivity / (4 * pocket_depth**2)
feed_ug = 0.05                                      # ug/L chloride
feed = feed_ug * 1e-6 / 35.45                       # mol/L
feed_delay = -np.log(1 - feed / c_target) / slow
coverage = 1e12                                     # ions/cm^2
adsorbed = coverage * area * 1e4 / constants.N_A / (V1 + V2)
density_per_molar, expansion = 0.018, 2.1e-4         # L/mol, 1/K
richardson = (constants.g * density_per_molar * c_start * pocket_depth
              / eddy_speed**2)
delta_T = eddy_speed**2 / (constants.g * expansion * pocket_depth)

print(f"Volumes V1, V2: {V1:.0f}, {V2:.0f} L")
print(f"Flows Q, q: {Q:.0f}, {q:.1f} L/min")
print(f"a, b, s: {a:.4f}, {b:.4f}, {s:.4f} 1/min")
print(f"Fast rate: {fast:.4f} 1/min; time constant {60/fast:.1f} s")
print(f"Slow rate: {slow:.4f} 1/min; time constant {1/slow:.3f} min")
print(f"Slow-rate lower bound: {s*(a-s)/(a+b-s):.5f} 1/min")
print(f"Slow rate, more digits: {slow:.5f} 1/min")
print(f"Slow-rate upper bound: {s*a/(a+b):.5f} 1/min")
print(f"Ideal whole-tank rate Q/(V1+V2): {Q/(V1+V2):.4f} 1/min")
print(f"Amplitudes fast, slow (uniform start): {amp_fast:.5f}, {amp_slow:.5f}")
print(f"Flow ratio q/Q: {q/Q:.4f}")
print(f"Tail ratio c1/c2: {tail_ratio:.5f}")
share = q_flow_sensitivity(*tank)
print(f"Slow-rate sensitivity to Q, q: {share:.4f}, {1-share:.4f}")
print(f"Crossover time: {crossover:.3f} min")
print(f"Outlet fraction at crossover: {at_cross[0]:.5f}")
print(f"Apparent rate at crossover: {apparent:.4f} 1/min")
for t, value in zip(times, outlet):
    print(f"Outlet fraction at {t:.1f} min: {value:.4e}")
print(f"Target fraction: {target:.1e}")
print(f"Time to target: {full_time:.3f} min; water {Q*full_time:.0f} L")
print(f"Time to target, ideal whole tank: {ideal_time:.3f} min")
print(f"Clean-pocket start: tail amplitude {clean_tail:.5f}")
print(f"Clean-pocket start: time to target {clean_time:.3f} min")
print(f"Q doubled: slow rate {slow_2Q:.4f} 1/min, time {double_Q:.3f} min")
print(f"q doubled: slow rate {slow_2q:.4f} 1/min, time {double_q:.3f} min")
print(f"Both doubled: time {double_both:.3f} min")
print(f"Small pocket V1, V2: {tiny[0]:.0f}, {tiny[1]:.3f} L")
print(f"Small pocket Q, q: {tiny[2]:.0f}, {tiny[3]:.1f} L/min")
print(f"Small pocket slow rate: {tiny_slow:.4f} 1/min")
print(f"Small pocket q/V2: {tiny[3]/tiny[1]:.1f} 1/min")
print(f"{cells} cells in series: time to target {series_time:.3f} min")
print(f"Pocket depth {pocket_depth*100:.0f} cm, eddies {eddy_speed*1e3:.0f} mm/s")
print(f"Pocket turnover {turnover:.2f} 1/min, layer flow {inner:.2f} L/min")
print(f"Layered pocket: slow rate {layered_slow:.4f} 1/min")
print(f"Layered pocket: time to target {layered_time:.3f} min")
print(f"Pocket diffusion rate without eddies: {still_rate:.2e} 1/min")
print(f"Wafers {wafers}, radius {radius*1e3:.0f} mm, area {area:.3f} m^2")
print(f"Film {film*1e6:.0f} um, HCl {acid:.3f} mol/L, carryover {carryover:.4f} L")
print(f"Start, target chloride: {c_start:.3e}, {c_target:.3e} mol/L")
print(f"Diffusivity {diffusivity:.1e} m^2/s, wafer layer {layer*1e3:.1f} mm")
print(f"Wafer-layer diffusion rate: {film_rate:.3f} 1/min")
print(f"Wafer-layer factor at target time if facing clean water: {np.exp(-film_rate*full_time):.2e}")
print(f"Feed chloride {feed_ug:.2f} ug/L = {feed:.2e} mol/L")
print(f"Feed/target {feed/c_target:.4f}; delay {feed_delay:.3f} min")
print(f"Adsorbed {coverage:.0e} ions/cm^2 = {adsorbed:.2e} mol/L if released")
print(f"Adsorbed load/target: {adsorbed/c_target:.4f}")
print(f"Acid density coefficient: {density_per_molar:.3f} L/mol")
print(f"Acid buoyancy Richardson number at start: {richardson:.3f}")
print(f"Water thermal expansion: {expansion:.1e} 1/K")
print(f"Temperature difference for Richardson number 1: {delta_T:.4f} K")
print("PASS")
```

Running it gives:

```
Volumes V1, V2: 30, 4 L
Flows Q, q: 40, 0.8 L/min
a, b, s: 1.3333, 0.0267, 0.2000 1/min
Fast rate: 1.3646 1/min; time constant 44.0 s
Slow rate: 0.1954 1/min; time constant 5.117 min
Slow-rate lower bound: 0.19540 1/min
Slow rate, more digits: 0.19542 1/min
Slow-rate upper bound: 0.19608 1/min
Ideal whole-tank rate Q/(V1+V2): 1.1765 1/min
Amplitudes fast, slow (uniform start): 0.97327, 0.02673
Flow ratio q/Q: 0.0200
Tail ratio c1/c2: 0.02290
Slow-rate sensitivity to Q, q: 0.0267, 0.9733
Crossover time: 3.075 min
Outlet fraction at crossover: 0.02931
Apparent rate at crossover: 0.7800 1/min
Outlet fraction at 0.5 min: 5.1619e-01
Outlet fraction at 1.0 min: 2.7064e-01
Outlet fraction at 2.0 min: 8.1609e-02
Outlet fraction at 5.0 min: 1.1119e-02
Outlet fraction at 10.0 min: 3.7875e-03
Outlet fraction at 15.0 min: 1.4252e-03
Outlet fraction at 20.0 min: 5.3644e-04
Target fraction: 1.0e-03
Time to target: 16.813 min; water 673 L
Time to target, ideal whole tank: 5.872 min
Clean-pocket start: tail amplitude 0.00392
Clean-pocket start: time to target 7.251 min
Q doubled: slow rate 0.1979 1/min, time 12.358 min
q doubled: slow rate 0.3788 1/min, time 11.304 min
Both doubled: time 8.407 min
Small pocket V1, V2: 30, 0.003 L
Small pocket Q, q: 40, 0.4 L/min
Small pocket slow rate: 1.3332 1/min
Small pocket q/V2: 133.3 1/min
5 cells in series: time to target 16.013 min
Pocket depth 5 cm, eddies 1 mm/s
Pocket turnover 1.20 1/min, layer flow 2.40 L/min
Layered pocket: slow rate 0.1797 1/min
Layered pocket: time to target 17.634 min
Pocket diffusion rate without eddies: 1.78e-04 1/min
Wafers 50, radius 150 mm, area 7.069 m^2
Film 15 um, HCl 0.024 mol/L, carryover 0.1060 L
Start, target chloride: 7.484e-05, 7.484e-08 mol/L
Diffusivity 3.0e-09 m^2/s, wafer layer 0.8 mm
Wafer-layer diffusion rate: 0.694 1/min
Wafer-layer factor at target time if facing clean water: 8.57e-06
Feed chloride 0.05 ug/L = 1.41e-09 mol/L
Feed/target 0.0188; delay 0.097 min
Adsorbed 1e+12 ions/cm^2 = 3.45e-09 mol/L if released
Adsorbed load/target: 0.0461
Acid density coefficient: 0.018 L/mol
Acid buoyancy Richardson number at start: 0.661
Water thermal expansion: 2.1e-04 1/K
Temperature difference for Richardson number 1: 0.0097 K
PASS
```
